## Problem

The back of a 300 mm wafer is thinned by rotational infeed grinding. The cup wheel has a rim of radius $R=$ 160 mm, and the rim passes through the wafer axis. Seen from above, wheel and wafer both turn counterclockwise. The wafer speed is $n_w=$ 4 s$^{-1}$ (turns per second). Two wheel speeds are compared:

- Case A: $n_s=$ 40 s$^{-1}$
- Case B: $n_s=$ 41 s$^{-1}$

Premises:

- One grit on the rim is followed, and its marks are compared in plan view.
- The infeed is stopped, both speeds are constant, and every mark persists during the comparison.
- The grit cuts only on its way from the wafer axis to the wafer edge. On its way inward it is clear of the surface. The tilt between the axes enters only through this one-sided contact; in plan view the axes are treated as parallel.

Tasks:

1. Derive the curve of one mark in the wafer frame. Find its polar angle at $r=$ 75 mm and at the edge.
2. Derive the distance between successive marks along a circle of radius $r$.
3. For each case, find the number of distinct marks, the time after which they repeat, and the distance between neighbouring marks at both radii.
4. Compare the marks laid in 1 s.
5. State what changes if the wafer turns clockwise at the same speed.

## Solution

### 1. Curve of one mark

Place the origin on the wafer axis and the wheel centre at $(0,R)$. Let $q$ be the wheel angle of the grit, measured counterclockwise at the wheel centre from the direction of the wafer axis. In the fixed frame the grit is at

$$
(x,y)=R\,(\sin q,\;1-\cos q)
=2R\sin\frac q2\left(\cos\frac q2,\;\sin\frac q2\right).
$$

Its distance from the wafer axis and its fixed-frame polar angle are therefore

$$
r=2R\sin\frac q2,\qquad \theta=\frac q2 .
$$

Let the grit cross the axis at $t=0$. Then $q=2\pi n_s t$. During this time the wafer turns through

$$
\sigma\,2\pi n_w t=\sigma q\,\frac{n_w}{n_s},
$$

where $\sigma=+1$ for equal rotation senses and $\sigma=-1$ for opposite senses. Subtracting the wafer rotation from $\theta$ gives the polar angle in the wafer frame:

$$
\boxed{\,r=2R\sin\frac q2,\qquad
\varphi=q\left(\frac12-\sigma\frac{n_w}{n_s}\right)}
$$

Angles in these formulas are in radians; the results below are converted to degrees.

The wafer radius is $r_e=$ 150 mm. The wheel angle at radius $r$ is $q=2\arcsin[r/(2R)]$, which gives

- at $r=$ 75 mm: $q=$ 27.1°
- at $r=r_e$: $q_e=$ 55.9°

With $\sigma=+1$, the polar angles are

| Case | $\varphi$ at 75 mm | $\varphi$ at the edge |
|---|---:|---:|
| A | 10.8° | 22.4° |
| B | 10.9° | 22.5° |

### 2. Distance between successive marks

The grit returns to the same wheel angle after the time $1/n_s$. Its fixed-frame position is then the same, but the wafer has turned through $2\pi n_w/n_s$. The next mark is thus the same curve, rotated in the wafer frame by

$$
\Delta\varphi=-\sigma\,2\pi\frac{n_w}{n_s}.
$$

Along a circle of radius $r$ the successive marks are separated by the arc

$$
\boxed{\,s=r|\Delta\varphi|=2\pi r\,\frac{n_w}{n_s}}
$$

At the edge this gives

- Case A: $s=2\pi$ (150 mm)(4 s$^{-1}$)/(40 s$^{-1}$) = 94.2 mm
- Case B: $s=2\pi$ (150 mm)(4 s$^{-1}$)/(41 s$^{-1}$) = 91.9 mm

### 3. Distinct marks and their repetition

Since $q_e<\pi$, the radius increases with $q$ along the whole mark. Each mark therefore crosses a given circle once, and two marks coincide if and only if their rotations differ by a whole number of turns.

Write the speed ratio in lowest terms:

$$
\frac{n_s}{n_w}=\frac pm .
$$

After $k$ passes the wafer has made $km/p$ turns. Because $p$ and $m$ have no common factor, this is a whole number if and only if $p$ divides $k$. Hence the first $p$ marks are distinct, and pass $p+1$ retraces the first one.

All mark rotations are multiples of $1/p$ turn. A full turn contains $p$ such positions, so the $p$ distinct marks fill each position once. The repeat time $T$ and the arc $g$ between neighbouring marks are

$$
\boxed{\,T=\frac p{n_s}=\frac m{n_w},\qquad g=\frac{2\pi r}{p}}
$$

**Case A.** The ratio is the integer 10, so $p=$ 10 and $m=1$. The pattern closes after one wafer turn.

**Case B.** The ratio is 10.25 = 41/4, so $p=$ 41 and $m=4$. The pattern closes after four wafer turns.

| Quantity | Case A | Case B |
|---|---:|---:|
| Distinct marks $p$ | 10 | 41 |
| Repeat time $T$ | 0.250 s | 1 s |
| $g$ at 75 mm | 47.1 mm | 11.5 mm |
| $g$ at the edge | 94.2 mm | 23.0 mm |

In case A, $m=1$ makes $g=s$: successive marks are also neighbours. In case B, $g=s/4$. There, 10 passes turn the wafer through 40/41 of a turn, which is one position short of a full turn. The mark laid 10 passes after a given mark is therefore its neighbour.

### 4. Marks laid in the given time

The number of passes in the time $\tau=$ 1 s is $n_s\tau$.

- **Case A:** (40 s$^{-1}$)(1 s) = 40 passes fall on 10 distinct curves. Each curve is traced 4 times.
- **Case B:** (41 s$^{-1}$)(1 s) = 41 passes fall on 41 distinct curves. Each curve is traced once.

The ratio of the neighbour distances at any equal radius $r>0$ is

$$
\frac{g_A}{g_B}=\frac{p_B}{p_A},
$$

which equals 4.1. Raising the wheel speed by 2.5% thus replaces the repeated tracing of 10 curves by a pattern whose neighbouring marks are closer by this factor.

### 5. Wafer turning clockwise

Now $\sigma=-1$, and the polar angle becomes

$$
\varphi=q\left(\frac12+\frac{n_w}{n_s}\right).
$$

At the edge it is 33.5° in case A and 33.4° in case B. Each mark sweeps a larger polar angle than with equal senses. Successive marks advance around the wafer in the opposite direction, while $s$, $p$, $T$ and $g$ keep their values because none of them depends on $\sigma$.